# Ornstein-Zernike equation in rotational invariants: 6j coupling and dipolar algebra: a program that tests the result

```python
"""Rotational-invariant expansion of the Ornstein-Zernike (OZ) equation.

Result under test: with E = conj(Wigner D), C_l = E^l_{.0} and
Phi^{mnl}_{mu nu} = sum 3j(m n l; a b q) E^m_{a mu}(1) E^n_{b nu}(2) C_{lq}(k),
the orientation-averaged product <c(13) h(32)>_3 has coefficients
 sum (-1)^(m+n+n1+nu1) (2l+1)/(2n1+1) 3j(l1 l2 l;000) 6j(l1 l2 l;n m n1)
     c^{m n1 l1}_{mu nu1} h^{n1 n l2}_{-nu1 nu},
and F_chi = sum_l 3j(m n l; chi -chi 0) f^{mnl} splits OZ into blocks.
For dipoles 1, Delta = u1.u2 and D = 3(u1.k)(u2.k) - u1.u2 close, and
f_par = f_Delta + 2 f_D, f_perp = f_Delta - f_D obey scalar equations.
Lengths are in units of the core diameter sigma; rho is number density.
"""
from functools import lru_cache
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import eval_legendre, spherical_jn
from sympy.physics.wigner import wigner_3j, wigner_6j

PI = np.pi
NMAX = 2
KEYS = [(m, n, l) for m in range(NMAX + 1) for n in range(NMAX + 1)
        for l in range(abs(m - n), m + n + 1)]


@lru_cache(None)
def w3(*args):
    return float(wigner_3j(*args))


@lru_cache(None)
def w6(*args):
    return float(wigner_6j(*args))


def e_matrix(j, alpha, beta, gamma):
    """Complex conjugate of the Wigner matrix, indices ascending."""
    m = np.arange(-j, j + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    jy = (raising - raising.T) / 2j
    small_d = expm(-1j * beta * jy)
    d = np.exp(-1j * alpha * m)[:, None] * small_d * np.exp(-1j * gamma * m)
    return d.conj()


def e_set(angles, top=NMAX):
    return [e_matrix(j, *angles) for j in range(top + 1)]


def unit_vector(alpha, beta):
    return np.array([np.sin(beta) * np.cos(alpha),
                     np.sin(beta) * np.sin(alpha), np.cos(beta)])


def coupling(harmonics):
    """3j symbols contracted with C_l of the wave-vector direction."""
    table = {}
    for m, n, l in KEYS:
        t = np.zeros((2 * m + 1, 2 * n + 1), complex)
        for a in range(-m, m + 1):
            for b in range(-n, n + 1):
                if abs(a + b) <= l:
                    t[a + m, b + n] = (w3(m, n, l, a, b, -a - b)
                                       * harmonics[l][l - a - b])
        table[m, n, l] = t
    return table


def pair_value(coef, e1, e2, table):
    return sum(np.sum(table[key] * (e1[key[0]] @ f @ e2[key[1]].T))
               for key, f in coef.items())


# Quadrature over all orientations of the third molecule
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(5)
ROTATIONS = [(w / 50, e_set((2 * PI * i / 5, np.arccos(x), 2 * PI * j / 5)))
             for x, w in zip(cos_nodes, cos_weights)
             for i in range(5) for j in range(5)]


def direct_product(c, h, e1, e2, table):
    return sum(w * pair_value(c, e1, e3, table) * pair_value(h, e3, e2, table)
               for w, e3 in ROTATIONS)


def product_6j(c, h):
    out = {}
    for (m, n1, l1), cm in c.items():
        signs = np.array([(-1.0) ** abs(v) for v in range(-n1, n1 + 1)])
        for (n2, n, l2), hm in h.items():
            if n2 != n1:
                continue
            block = (cm * signs) @ hm[::-1]
            for l in range(abs(m - n), m + n + 1):
                parity = w3(l1, l2, l, 0, 0, 0)
                if parity == 0:
                    continue
                weight = ((-1) ** (m + n + n1) * (2 * l + 1) / (2 * n1 + 1)
                          * parity * w6(l1, l2, l, n, m, n1))
                out[m, n, l] = out.get((m, n, l), 0) + weight * block
    return out


def solve_by_chi(c, rho):
    """Solve OZ separately in every chi block, then transform back."""
    h = {(m, n, l): np.zeros((2 * m + 1, 2 * n + 1), complex)
         for m, n, l in KEYS}
    sizes = []
    for chi in range(-NMAX, NMAX + 1):
        where, size = {}, 0
        for n in range(abs(chi), NMAX + 1):
            where[n] = slice(size, size + 2 * n + 1)
            size += 2 * n + 1
        sizes.append(size)
        cm = np.zeros((size, size), complex)
        for (m, n, l), f in c.items():
            if m in where and n in where:
                cm[where[m], where[n]] += w3(m, n, l, chi, -chi, 0) * f
        link = np.zeros((size, size))
        for n, part in where.items():
            signs = [(-1.0) ** abs(chi + v) for v in range(-n, n + 1)]
            link[part, part] = np.diag(signs)[:, ::-1] / (2 * n + 1)
        hm = np.linalg.solve(np.eye(size) - rho * cm @ link, cm)
        for m, n, l in KEYS:
            if m in where and n in where:
                h[m, n, l] += ((2 * l + 1) * w3(m, n, l, chi, -chi, 0)
                               * hm[where[m], where[n]])
    return h, sizes


# General molecules: random coefficients at a generic geometry
rng = np.random.default_rng(7)


def random_coef(scale):
    return {(m, n, l): scale * (rng.normal(size=(2 * m + 1, 2 * n + 1))
            + 1j * rng.normal(size=(2 * m + 1, 2 * n + 1)))
            for m, n, l in KEYS}


angles1, angles2, angles_k = (0.4, 1.1, 2.0), (2.3, 0.7, 5.1), (1.3, 0.9, 0.0)
e1, e2 = e_set(angles1), e_set(angles2)
harm = [e_matrix(l, *angles_k)[:, l] for l in range(2 * NMAX + 1)]
table = coupling(harm)
c_gen, g_gen = random_coef(0.3), random_coef(0.3)

turn = e_set((0.8, 1.9, 3.3), 2 * NMAX)
turned = pair_value(c_gen, [turn[j] @ e1[j] for j in range(NMAX + 1)],
                    [turn[j] @ e2[j] for j in range(NMAX + 1)],
                    coupling([turn[l] @ harm[l] for l in range(len(harm))]))
assert abs(turned - pair_value(c_gen, e1, e2, table)) < 1e-10

direct = direct_product(c_gen, g_gen, e1, e2, table)
via_6j = pair_value(product_6j(c_gen, g_gen), e1, e2, table)
assert abs(direct - via_6j) < 1e-10

density = 0.6
h_gen, block_sizes = solve_by_chi(c_gen, density)
residual = (pair_value(h_gen, e1, e2, table)
            - pair_value(c_gen, e1, e2, table)
            - density * direct_product(c_gen, h_gen, e1, e2, table))
assert abs(residual) < 1e-9
n_coef = sum((2 * m + 1) * (2 * n + 1) for m, n, l in KEYS)
assert n_coef == sum(s * s for s in block_sizes)

print("GENERAL MOLECULES, ranks 0 to", NMAX, "(dimensionless)")
print("coefficients f^{mnl}_{mu nu}:", n_coef)
print("chi block sizes, chi=-2..2:", block_sizes)
print(f"product, direct average: {direct.real:.8f} {direct.imag:+.8f}i")
print(f"product, 6j formula:     {via_6j.real:.8f} {via_6j.imag:+.8f}i")
print(f"OZ residual of chi solution: {abs(residual):.1e}")


# Dipolar sector
def dipole_coef(s, delta, d):
    centre = np.zeros((3, 3))
    centre[1, 1] = 1.0
    return {(0, 0, 0): np.array([[s]]),
            (1, 1, 0): -np.sqrt(3) * delta * centre,
            (1, 1, 2): np.sqrt(30) * d * centre}


def dipole_parts(coef):
    def entry(key, pos):
        return complex(coef[key][pos, pos]).real if key in coef else 0.0
    return np.array([entry((0, 0, 0), 0), -entry((1, 1, 0), 1) / np.sqrt(3),
                     entry((1, 1, 2), 1) / np.sqrt(30)])


u1, u2 = unit_vector(*angles1[:2]), unit_vector(*angles2[:2])
khat = unit_vector(*angles_k[:2])
tensors = {"Delta": np.eye(3), "D": 3 * np.outer(khat, khat) - np.eye(3)}
coefs = {"Delta": dipole_coef(0, 1, 0), "D": dipole_coef(0, 0, 1)}
for name in tensors:
    assert abs(pair_value(coefs[name], e1, e2, table)
               - u1 @ tensors[name] @ u2) < 1e-12

x6, w6nodes = np.polynomial.legendre.leggauss(6)
sphere = np.array([unit_vector(2 * PI * i / 8, np.arccos(x))
                   for x in x6 for i in range(8)])
sphere_w = np.repeat(w6nodes / 16, 8)
print("DIPOLAR PRODUCTS (dimensionless)")
for left, right in (("Delta", "Delta"), ("Delta", "D"), ("D", "D")):
    parts = dipole_parts(product_6j(coefs[left], coefs[right]))
    average = np.sum(sphere_w * (sphere @ tensors[left].T @ u1)
                     * (sphere @ tensors[right] @ u2))
    predicted = u1 @ (parts[1] * tensors["Delta"]
                      + parts[2] * tensors["D"]) @ u2
    assert abs(average - predicted) < 1e-12
    print(f"{left} o {right}: {parts[1]:.6f} Delta + {parts[2]:.6f} D")
for l in (0, 2):
    print(f"l={l}: 3j(2 2 l;000) = {w3(2, 2, l, 0, 0, 0):.6f},",
          f"6j(2 2 l;1 1 1) = {w6(2, 2, l, 1, 1, 1):.6f}")

d_all = sphere @ tensors["D"] @ sphere.T
pair_w = np.outer(sphere_w, sphere_w)
mean_d2 = np.sum(pair_w * d_all**2)
assert abs(mean_d2 - 30 / (3 * 3 * 5)) < 1e-12
assert abs(np.sum(pair_w * d_all * (sphere @ sphere.T))) < 1e-12
p2 = eval_legendre(2, sphere @ khat)
rank_two = np.sum(pair_w * d_all**2 * np.outer(p2, p2))
assert rank_two > 1e-3
print(f"mean of D^2: {mean_d2:.6f}")
print(f"mean of D^2 P2(u1.k) P2(u2.k): {rank_two:.6f}")


# Radial transforms
def panels(a, b, count):
    x, w = np.polynomial.legendre.leggauss(20)
    edges = np.linspace(a, b, count + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1] + edges[1:])[:, None] / 2
    return (mid + half * x).ravel(), (half * w).ravel()


r, wr = panels(0, 8, 20)
axis = np.linspace(-6, 6, 48)
step = axis[1] - axis[0]
points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"),
                  axis=-1).reshape(-1, 3)
radius = np.linalg.norm(points, axis=1)
wave = 1.7
phase = np.exp(1j * wave * points @ khat)
for l in (0, 1, 2, 3):
    field = (radius**l * np.exp(-radius**2)
             * eval_legendre(l, points[:, 2] / radius))
    grid_sum = step**3 * np.sum(phase * field)
    radial = 4 * PI * 1j**l * np.sum(
        wr * r**(2 + l) * spherical_jn(l, wave * r) * np.exp(-r**2))
    assert abs(grid_sum - radial * eval_legendre(l, khat[2])) < 1e-8

# Full spatial convolution of f_D(r) = r^2 exp(-r^2) with itself
kg, wk = panels(0, 14, 25)
f_d = r**2 * np.exp(-r**2)
f_hat = f_d - 1.5 * np.exp(-r**2)
transform_d = -4 * PI * spherical_jn(2, np.outer(kg, r)) @ (wr * r**2 * f_d)
transform_hat = 4 * PI * spherical_jn(0, np.outer(kg, r)) @ (
    wr * r**2 * f_hat)
assert np.max(abs(transform_d - transform_hat)) < 1e-10
probe = 1.2
inner = quad(lambda s: s**2 * (s**2 - 1.5) * np.exp(-s**2), 0, probe)[0]
restored = (probe**2 - 1.5) * np.exp(-probe**2) - 3 * inner / probe**3
assert abs(restored - probe**2 * np.exp(-probe**2)) < 1e-10


def dipole_field(x):
    sq = np.sum(x**2, axis=1)
    return np.exp(-sq)[:, None, None] * (
        3 * x[:, :, None] * x[:, None, :] - sq[:, None, None] * np.eye(3))


separation = np.array([0.5, 0.7, 0.9])
dist = np.linalg.norm(separation)
sep_hat = separation / dist
spatial = step**3 / 3 * np.einsum("pij,pjk->ik", dipole_field(points),
                                  dipole_field(separation - points))
w_delta = np.sum(wk * kg**2 * spherical_jn(0, kg * dist)
                 * 2 * transform_d**2 / 3) / (2 * PI**2)
w_d = -np.sum(wk * kg**2 * spherical_jn(2, kg * dist)
              * transform_d**2 / 3) / (2 * PI**2)
algebra = w_delta * np.eye(3) + w_d * (3 * np.outer(sep_hat, sep_hat)
                                       - np.eye(3))
assert np.max(abs(spatial - algebra)) < 1e-8
print(f"spatial convolution, max error: {np.max(abs(spatial-algebra)):.1e}")

# Worked model: prescribed direct correlation function, sigma = 1
strength, core_s, core_delta = 0.5, -1.0, -0.3


def direct_parts(k):
    ball = 4 * PI / 3 * (spherical_jn(0, k) + spherical_jn(2, k))
    return core_s * ball, core_delta * ball, -strength * ball


def solve_scalars(k):
    cs, cdelta, cd = direct_parts(k)
    cpar, cperp = cdelta + 2 * cd, cdelta - cd
    hs = cs / (1 - density * cs)
    hpar = cpar / (1 - density * cpar / 3)
    hperp = cperp / (1 - density * cperp / 3)
    return cpar, cperp, hs, hpar, hperp


k0 = 2.0
cs, cdelta, cd = direct_parts(k0)
cpar, cperp, hs, hpar, hperp = solve_scalars(k0)
rt, wt = panels(1, 400, 800)
tail_transform = -4 * PI * strength * np.sum(
    wt * spherical_jn(2, k0 * rt) / rt)
# cutting the slowly decaying integral at r = 400 leaves about 1e-5
assert abs(tail_transform - cd) < 2e-5
c_model = dipole_coef(cs, cdelta, cd)
h_model, _ = solve_by_chi(c_model, density)
hdelta, hd = (hpar + 2 * hperp) / 3, (hpar - hperp) / 3
assert np.allclose(dipole_parts(h_model), [hs, hdelta, hd], atol=1e-11)
for key, value in h_model.items():
    if key not in c_model:
        assert np.max(abs(value)) < 1e-11
h_scalar = dipole_coef(hs, hdelta, hd)
model_residual = (pair_value(h_scalar, e1, e2, table)
                  - pair_value(c_model, e1, e2, table)
                  - density * direct_product(c_model, h_scalar,
                                             e1, e2, table))
assert abs(model_residual) < 1e-10

print("MODEL FLUID (reduced units, sigma = 1)")
print(f"rho sigma^3 = {density}, beta mu^2/sigma^3 = {strength}")
print(f"core values: c_S = {core_s}, c_Delta = {core_delta}")
print(f"at k sigma = {k0}, transforms in sigma^3:")
print(f"c_S = {cs:.6f}, c_Delta = {cdelta:.6f}, c_D = {cd:.6f}")
print(f"c_par = {cpar:.6f}, c_perp = {cperp:.6f}")
print(f"h_par = {hpar:.6f}, h_perp = {hperp:.6f}")
print(f"h_S = {hs:.6f}, h_Delta = {hdelta:.6f}, h_D = {hd:.6f}")

# Long-wavelength response: two independent channels, one permittivity
y = 4 * PI * density * strength / 9
cpar0, cperp0, hs0, hpar0, hperp0 = solve_scalars(0.0)
s_par, s_perp = 1 + density * hpar0 / 3, 1 + density * hperp0 / 3
eps_perp, eps_par = 1 + 3 * y * s_perp, 1 / (1 - 3 * y * s_par)
assert abs(eps_perp - eps_par) < 1e-11
print("at k = 0:")
print(f"c_par = {cpar0:.6f}, c_perp = {cperp0:.6f} (sigma^3)")
print(f"y = {y:.6f}, S_par = {s_par:.6f}, S_perp = {s_perp:.6f}")
print(f"epsilon, transverse route:   {eps_perp:.6f}")
print(f"epsilon, longitudinal route: {eps_par:.6f}")

# Real-space correlations; only the smoother h-c is transformed numerically
kk, wkk = panels(0, 200, 400)
cs_k, cdelta_k, cd_k = direct_parts(kk)
cpar_k, cperp_k, hs_k, hpar_k, hperp_k = solve_scalars(kk)
denominators = np.array([1 - density * cs_k, 1 - density * cpar_k / 3,
                         1 - density * cperp_k / 3])
assert denominators.min() > 0
gain_s = hs_k - cs_k
gain_delta = (hpar_k + 2 * hperp_k) / 3 - cdelta_k
gain_d = (hpar_k - hperp_k) / 3 - cd_k


def real_space(distance):
    j0 = spherical_jn(0, kk * distance)
    j2 = spherical_jn(2, kk * distance)
    measure = wkk * kk**2 / (2 * PI**2)
    inside = distance < 1
    return (np.sum(measure * j0 * gain_s) + (core_s if inside else 0),
            np.sum(measure * j0 * gain_delta) + (core_delta if inside else 0),
            -np.sum(measure * j2 * gain_d)
            + (0 if inside else strength / distance**3))


print(f"smallest OZ denominator: {denominators.min():.6f}")
for distance in (0.5, 1.5, 3.0):
    a, b, d = real_space(distance)
    print(f"r/sigma={distance}: h_S={a:.5f}, h_Delta={b:.5f}, h_D={d:.5f}")
far = 8.0
tail_numeric = far**3 * real_space(far)[2]
tail_formula = strength * ((eps_perp - 1) / (3 * y))**2 / eps_perp
# finite wave-number cutoff is amplified by the factor r^3
assert abs(tail_numeric - tail_formula) < 1e-4
print(f"r^3 h_D at r/sigma={far}: {tail_numeric:.5f} sigma^3")
print(f"r^3 h_D from epsilon:   {tail_formula:.5f} sigma^3")
print(f"bare r^3 c_D:           {strength:.5f} sigma^3")
print("OK")
```

Output:

```
GENERAL MOLECULES, ranks 0 to 2 (dimensionless)
coefficients f^{mnl}_{mu nu}: 259
chi block sizes, chi=-2..2: [5, 8, 9, 8, 5]
product, direct average: 0.21400076 +0.05769436i
product, 6j formula:     0.21400076 +0.05769436i
OZ residual of chi solution: 9.8e-18
DIPOLAR PRODUCTS (dimensionless)
Delta o Delta: 0.333333 Delta + 0.000000 D
Delta o D: -0.000000 Delta + 0.333333 D
D o D: 0.666667 Delta + 0.333333 D
l=0: 3j(2 2 l;000) = 0.447214, 6j(2 2 l;1 1 1) = 0.258199
l=2: 3j(2 2 l;000) = -0.239046, 6j(2 2 l;1 1 1) = 0.152753
mean of D^2: 0.666667
mean of D^2 P2(u1.k) P2(u2.k): 0.080000
spatial convolution, max error: 7.7e-15
MODEL FLUID (reduced units, sigma = 1)
rho sigma^3 = 0.6, beta mu^2/sigma^3 = 0.5
core values: c_S = -1.0, c_Delta = -0.3
at k sigma = 2.0, transforms in sigma^3:
c_S = -2.735685, c_Delta = -0.820705, c_D = -1.367842
c_par = -3.556390, c_perp = 0.547137
h_par = -2.078207, h_perp = 0.614365
h_S = -1.035691, h_Delta = -0.283159, h_D = -0.897524
at k = 0:
c_par = -5.445427, c_perp = 0.837758 (sigma^3)
y = 0.418879, S_par = 0.478678, S_perp = 1.201276
epsilon, transverse route:   2.509568
epsilon, longitudinal route: 2.509568
smallest OZ denominator: 0.783432
r/sigma=0.5: h_S=-0.35365, h_Delta=-0.10390, h_D=-0.03322
r/sigma=1.5: h_S=0.04872, h_Delta=0.01918, h_D=0.10012
r/sigma=3.0: h_S=-0.00118, h_Delta=-0.00002, h_D=0.01061
r^3 h_D at r/sigma=8.0: 0.28751 sigma^3
r^3 h_D from epsilon:   0.28751 sigma^3
bare r^3 c_D:           0.50000 sigma^3
OK
```
